**Defect-pool density and the charge-dependent shift of its maximum**

The program tests the Powell-Deane density \(D(E)=\gamma(2/f_0)^{\rho k_BT/E_0}P(E+\Delta)\), with \(\Delta=\rho\sigma^2/E_0\) and \(\rho=2E_0/(2E_0+ik_BT)\). Here \(E\) is the (+/0) defect level, \(f_0\) the neutral fraction, \(P\) a Gaussian pool of mean \(E_p\) and width \(\sigma\), \(E_0\) the slope energy of the weak-bond tail, \(i\) the number of Si-H bonds used per broken bond, and \(\gamma\) the amplitude. It asserts the bond-breaking probability against an enumeration of microstates, and the hydrogen mass action against explicit sums over arrangements. The closed density is compared with a self-consistent numerical solution of the tail integral. Further assertions cover the stationary condition \(E^*=E_p-\Delta n(E^*)\), where \(n\) is the mean electron number, the curvature, the single-charge totals and the correlation energy above which the isolated neutral branch can exceed both charged branches. That value, 0.182 eV, only estimates where neutral defects become the largest group in the full density, which happens at about 0.21 eV. For the model parameters with \(i=2\), \(\Delta\) is 0.242 eV, and the maximum moves from 1.400 to 0.917 eV as the Fermi level rises from 1.10 to 1.30 eV. For a pool of neutral defects with only a small fraction of the Si-H sites vacated, hydrogen shared among all pool energies would give a shift of \(\sigma^2/k_BT=0.522\) eV instead.

## Verification by program

```python
"""Powell-Deane defect-pool density of dangling bonds.

Result under test:
  D(E) = gamma * (2/f0)^(rho*kT/E0) * P(E + rho*sigma^2/E0),
  rho = 2*E0/(2*E0 + i*kT), and every stationary point of D obeys
  E = Ep - shift*n(E), shift = rho*sigma^2/E0.
Symbols: E is the (+/0) level above the valence edge (edge = 0), E0 the slope
energy of the exponential weak-bond tail, NV its density of electron states at
the edge, P a Gaussian pool (mean EP, width SIGMA), U the correlation energy,
EF the Fermi level, f0 the neutral fraction, n the mean electron number,
NH the density of Si-H bonds, i the Si-H bonds used per broken weak bond.
Energies are in eV, densities in angstrom^-3. All parameters are model values.
"""
from itertools import product
import numpy as np
from scipy.constants import k, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaln

T = 500.0
KT = k * T / charge
E0, SIGMA, EP, U_MODEL = 0.05, 0.15, 1.4, 0.1
NV, NH = 2.0e-3, 5.0e-3
K_EXACT = (np.pi * KT / 2) / np.sin(np.pi * KT / (2 * E0))
K_PIECEWISE = 2 * E0**2 / (2 * E0 - KT)


def pool(E):
    return np.exp(-(E - EP)**2 / (2 * SIGMA**2)) / (SIGMA * np.sqrt(2 * np.pi))


def fractions(E, EF, U):
    """Fractions of positive, neutral and negative defects."""
    one = 2 * np.exp((EF - E) / KT)
    two = np.exp((2 * EF - 2 * E - U) / KT)
    Z = 1 + one + two
    return 1 / Z, one / Z, two / Z


def free_energy(E, EF, U):
    Z = 1 + 2 * np.exp((EF - E) / KT) + np.exp((2 * EF - 2 * E - U) / KT)
    return EF - KT * np.log(Z)


def rho_of(i):
    return 2 * E0 / (2 * E0 + i * KT)


def shift_of(i):
    return rho_of(i) * SIGMA**2 / E0


def amplitude(i, K=K_EXACT):
    r = rho_of(i)
    return (NV * K)**r * ((i / (2 * NH))**(r - 1) if i else 1.0)


def powell_deane(E, EF, U, i=2, K=K_EXACT):
    r = rho_of(i)
    gamma = amplitude(i, K) * np.exp(-r / E0 * (EP - r * SIGMA**2 / (2 * E0)))
    f0 = fractions(E, EF, U)[1]
    return gamma * (2 / f0)**(r * KT / E0) * pool(E + r * SIGMA**2 / E0)


def solved_density(E, EF, U, i, bottom=None):
    """Self-consistent tail integral; bottom is the lower end of the tail."""
    F = free_energy(E, EF, U)

    def tail_integral(log_y):
        mid = F
        if i:
            mid = F + 0.5 * i * KT * (log_y + np.log(i / (2 * NH)))
        low = mid - 1.5 if bottom is None else bottom
        split = max(mid, low)

        def converted(et):
            return NV * np.exp(-et / E0) * expit(2 * (et - mid) / KT)
        total = quad(converted, split, split + 40 * E0,
                     epsabs=0, epsrel=1e-9)[0]
        if split > low:
            total += quad(converted, low, split, epsabs=0, epsrel=1e-9)[0]
        return total
    log_y = brentq(lambda z: np.log(tail_integral(z)) - z, -60, 5)
    return np.exp(log_y) * pool(E)


def maxima(EF, U, i=2):
    """Local maxima of D as (energy, density), found numerically."""
    grid = np.arange(0.2, 2.2, 0.001)
    D = np.log(powell_deane(grid, EF, U, i))
    found = []
    for j in range(1, len(grid) - 1):
        if D[j] > D[j - 1] and D[j] >= D[j + 1]:
            best = minimize_scalar(
                lambda x: -np.log(powell_deane(x, EF, U, i)),
                bounds=(grid[j - 1], grid[j + 1]), method="bounded",
                options={"xatol": 1e-9})
            found.append((best.x, powell_deane(best.x, EF, U, i)))
    return found


def log_binomial(N, m):
    return gammaln(N + 1) - gammaln(m + 1) - gammaln(N - m + 1)


# Broken-bond probability from all microstates of one weak bond
for E, EF, U, et in [(1.0, 1.05, 0.1, 0.9), (0.8, 1.1, 0.2, 0.62),
                     (1.3, 1.1, 0.1, 1.08)]:
    states = [(0, 0.0), (1, E), (1, E), (2, 2 * E + U)]
    broken = sum(np.exp(-(a[1] + b[1] - EF * (a[0] + b[0])) / KT)
                 for a, b in product(states, states))
    intact = np.exp(-(2 * et - 2 * EF) / KT)
    formula = 1 / (1 + np.exp(2 * (free_energy(E, EF, U) - et) / KT))
    assert abs(broken / (broken + intact) - formula) < 1e-10

# Mass action from explicit sums over hydrogen arrangements, two bond classes;
# the tolerance covers the finite-number fluctuations
NB, NSITES = 1500, 15000
m1, m2 = np.meshgrid(np.arange(NB + 1), np.arange(NB + 1), indexing="ij")
for i, w1, w2 in [(1, 7e-3, 3e-3), (2, 1e-3, 4e-4)]:
    logw = (log_binomial(NB, m1) + log_binomial(NB, m2)
            + log_binomial(NSITES, i * (m1 + m2))
            + m1 * np.log(w1) + m2 * np.log(w2))
    weight = np.exp(logw - logw.max())
    weight /= weight.sum()
    a, b = (weight * m1).sum(), (weight * m2).sum()
    used = i * (a + b)
    for mean, w in [(a, w1), (b, w2)]:
        quotient = mean / (NB - mean) * (used / (NSITES - used))**i
        assert abs(quotient / w - 1) < 0.02

# Hydrogen shared between two pool energies gives a Boltzmann ratio with kT
j1, j2 = np.meshgrid(np.arange(801), np.arange(801), indexing="ij")
gap_F, w1 = 0.05, 0.0133
w2 = w1 * np.exp(-gap_F / KT)
logw = (log_binomial(1500, (j1 + j2) / 2) + log_binomial(5000, j1)
        + log_binomial(5000, j2) + j1 * np.log(w1) + j2 * np.log(w2))
logw = np.where((j1 + j2) % 2 == 0, logw, -np.inf)
weight = np.exp(logw - logw.max())
weight /= weight.sum()
a, b = (weight * j1).sum(), (weight * j2).sum()
shared_ratio = (b / (5000 - b)) / (a / (5000 - a))
separate_ratio = np.exp(-rho_of(2) / E0 * gap_F)
assert abs(shared_ratio / np.exp(-gap_F / KT) - 1) < 0.02
assert abs(shared_ratio / separate_ratio - 1) > 0.2

# Tail integral with the piecewise conversion function
mid = 0.4
above = quad(lambda x: np.exp(-x / E0), mid, mid + 2, epsabs=0)[0]
below = quad(lambda x: np.exp(-x / E0 + 2 * (x - mid) / KT),
             mid - 1.5, mid, epsabs=0)[0]
assert abs((above + below) / (K_PIECEWISE * np.exp(-mid / E0)) - 1) < 1e-7

# Closed density against the self-consistent tail integral
worst = 0.0
for i in (0, 1, 2):
    for EF in (1.1, 1.3):
        for E in (0.8, 1.0, 1.2, 1.5):
            ratio = (solved_density(E, EF, U_MODEL, i)
                     / powell_deane(E, EF, U_MODEL, i))
            worst = max(worst, abs(ratio - 1))
assert worst < 1e-6

# Stationary points and curvature
shift = shift_of(2)
EF_balance = EP - shift + U_MODEL / 2
cases = [("low EF", 1.1, U_MODEL), ("balance", EF_balance, U_MODEL),
         ("high EF", 1.3, U_MODEL), ("large U", 1.4, 0.5)]
peaks = {}
for name, EF, U in cases:
    peaks[name] = maxima(EF, U)
    assert peaks[name]
    for E, _ in peaks[name]:
        fp, f0, fm = fractions(E, EF, U)
        assert abs(E - (EP - shift * (f0 + 2 * fm))) < 1e-5
    for E in (0.8, 1.0, 1.15, 1.35):
        h = 1e-3
        lnD = np.log(powell_deane(np.array([E - h, E, E + h]), EF, U))
        numeric = (lnD[0] - 2 * lnD[1] + lnD[2]) / h**2
        fp, f0, fm = fractions(E, EF, U)
        variance = f0 + 4 * fm - (f0 + 2 * fm)**2
        formula = (-1 + shift * variance / KT) / SIGMA**2
        assert abs(numeric - formula) < 0.02 / SIGMA**2
top = {name: max(p, key=lambda q: q[1])[0] for name, p in peaks.items()}
assert abs(top["low EF"] - EP) < 0.03
assert abs(top["high EF"] - (EP - 2 * shift)) < 0.03
assert abs(top["large U"] - (EP - shift)) < 0.02
assert len(peaks["balance"]) == 2

# Limiting totals of the full density for one dominant charge state
step = 0.002
grid = np.arange(-0.5, 3.0, step)
s = rho_of(2) / E0
limits = [(0.2, 0.1, 0.2),
          (EP - shift + 1.5, 3.0, EP - shift / 2 - KT * np.log(2)),
          (2.4, 0.1, 2 * EP - 2 * shift + 0.1 - 2.4)]
for EF, U, effective in limits:
    total = powell_deane(grid, EF, U).sum() * step
    assert abs(total / (amplitude(2) * np.exp(-s * effective)) - 1) < 2e-3

# Neutral branch can be largest only above a threshold of U
U_threshold = shift - 2 * KT * np.log(2)


def neutral_can_lead(U):
    neutral = (pool(grid) * np.exp(-s * (grid - KT * np.log(2)))).sum()
    for EF in np.arange(0.9, 1.6, 0.001):
        plus = (pool(grid) * np.exp(-s * EF)).sum()
        minus = (pool(grid) * np.exp(-s * (2 * grid + U - EF))).sum()
        if neutral > max(plus, minus):
            return True
    return False


assert neutral_can_lead(U_threshold + 0.01)
assert not neutral_can_lead(U_threshold - 0.01)

# Totals, charge fractions, and the error from continuing the tail below edge
coarse = np.arange(0.1, 2.3, 0.04)
summary = {}
for name, EF, U in cases:
    D = powell_deane(grid, EF, U)
    total = D.sum() * step
    parts = [(D * f).sum() * step / total for f in fractions(grid, EF, U)]
    cut = sum(solved_density(E, EF, U, 2, bottom=0.0) for E in coarse)
    edge_error = powell_deane(coarse, EF, U).sum() / cut - 1
    assert -1e-6 < edge_error < 0.10
    summary[name] = (total, parts, edge_error)
assert summary["balance"][1][1] < 0.5
dilution = max(D / pool(E) / NH for p in peaks.values() for E, D in p)
assert dilution < 0.01

print(f"temperature {T:.0f} K, kT = {KT:.5f} eV")
print(f"tail slope E0 = {E0} eV, pool width = {SIGMA} eV")
print(f"pool mean = {EP} eV, U = {U_MODEL} eV (large-U case 0.5 eV)")
print(f"NV = {NV:.1e} eV^-1 A^-3, NH = {NH:.1e} A^-3, i = 2")
for i in (0, 1, 2):
    print(f"i = {i}: rho = {rho_of(i):.4f}, shift = {shift_of(i):.4f} eV")
print(f"exponent rho*kT/E0 (i=2) = {rho_of(2) * KT / E0:.4f}")
print(f"K exact = {K_EXACT:.5f} eV, piecewise = {K_PIECEWISE:.5f} eV")
print(f"density ratio piecewise/exact = "
      f"{(K_PIECEWISE / K_EXACT)**rho_of(2):.4f}")
print(f"pure-charge peaks: + {EP:.4f}, 0 {EP - shift:.4f}, "
      f"- {EP - 2 * shift:.4f} eV")
print(f"shared-hydrogen neutral shift = {SIGMA**2 / KT:.4f} eV")
print(f"defect ratio for 0.05 eV: shared {shared_ratio:.4f}, "
      f"separate {separate_ratio:.4f}")
print(f"U threshold for isolated neutral branch to lead = {U_threshold:.4f} eV")
for name, EF, U in cases:
    total, parts, edge_error = summary[name]
    print(f"{name}: EF = {EF:.4f} eV, U = {U} eV")
    for E, D in peaks[name]:
        fp, f0, fm = fractions(E, EF, U)
        print(f"  maximum {E:.4f} eV, n = {f0 + 2 * fm:.4f}, "
              f"D = {D:.3e} eV^-1 A^-3")
    print(f"  total = {total:.3e} A^-3 = {total * 1e24:.3e} cm^-3")
    print(f"  fractions +,0,-: {parts[0]:.3f}, {parts[1]:.3f}, {parts[2]:.3f}")
    print(f"  excess from tail below edge = {100 * edge_error:.2f} %")
print(f"largest D/(P*NH) at a maximum = {dilution:.2e}")
print(f"largest closed/self-consistent deviation = {worst:.1e}")
print("checks complete")
```

Output:

```
temperature 500 K, kT = 0.04309 eV
tail slope E0 = 0.05 eV, pool width = 0.15 eV
pool mean = 1.4 eV, U = 0.1 eV (large-U case 0.5 eV)
NV = 2.0e-03 eV^-1 A^-3, NH = 5.0e-03 A^-3, i = 2
i = 0: rho = 1.0000, shift = 0.4500 eV
i = 1: rho = 0.6989, shift = 0.3145 eV
i = 2: rho = 0.5371, shift = 0.2417 eV
exponent rho*kT/E0 (i=2) = 0.4629
K exact = 0.06931 eV, piecewise = 0.08785 eV
density ratio piecewise/exact = 1.1358
pure-charge peaks: + 1.4000, 0 1.1583, - 0.9166 eV
shared-hydrogen neutral shift = 0.5222 eV
defect ratio for 0.05 eV: shared 0.3133, separate 0.5844
U threshold for isolated neutral branch to lead = 0.1820 eV
low EF: EF = 1.1000 eV, U = 0.1 eV
  maximum 1.3995 eV, n = 0.0019, D = 1.431e-08 eV^-1 A^-3
  total = 6.050e-09 A^-3 = 6.050e+15 cm^-3
  fractions +,0,-: 0.856, 0.082, 0.061
  excess from tail below edge = 0.11 %
balance: EF = 1.2083 eV, U = 0.1 eV
  maximum 0.9230 eV, n = 1.9736, D = 4.520e-09 eV^-1 A^-3
  maximum 1.3936 eV, n = 0.0264, D = 4.520e-09 eV^-1 A^-3
  total = 3.536e-09 A^-3 = 3.536e+15 cm^-3
  fractions +,0,-: 0.418, 0.164, 0.418
  excess from tail below edge = 1.35 %
high EF: EF = 1.3000 eV, U = 0.1 eV
  maximum 0.9173 eV, n = 1.9972, D = 1.198e-08 eV^-1 A^-3
  total = 5.283e-09 A^-3 = 5.283e+15 cm^-3
  fractions +,0,-: 0.088, 0.098, 0.814
  excess from tail below edge = 4.65 %
large U: EF = 1.4000 eV, U = 0.5 eV
  maximum 1.1584 eV, n = 0.9994, D = 2.881e-09 eV^-1 A^-3
  total = 1.220e-09 A^-3 = 1.220e+15 cm^-3
  fractions +,0,-: 0.095, 0.831, 0.074
  excess from tail below edge = 0.08 %
largest D/(P*NH) at a maximum = 1.60e-04
largest closed/self-consistent deviation = 4.9e-15
checks complete
```
